# When overlapping hafnia diffraction patterns determine phase fractions, and when they do not: a program that tests the result

```python
# RESULT UNDER TEST
# Joint Poisson refinement of a three-phase HfO2 film and a reference powder has
# covariance C = inverse(J^T W J), W = 1/expected counts. A phase amount is locally
# identifiable only if its weighted Jacobian column is outside the span of the others.
# Phases: m = P2_1/c, o = Pca2_1, t = P4_2/nmc; n = amount, w = n/sum(n).
# Parameters: zero shift (deg), Gaussian width (deg), n_m, n_o, n_t, isotropic
# strains of m, o, t (percent), inverse crystallite size (1/nm), two film
# background terms, reference amount, two reference background terms.
import math
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.special import wofz, xlogy

DEG = 180 / np.pi
WAVELENGTH = 1.5406  # angstrom, chosen Cu K-alpha-1 input
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10
SCHERRER = 0.9


def monoclinic_orbit(x, y, z):
    return [(x, y, z), (-x, y + .5, .5 - z), (-x, -y, -z), (x, .5 - y, z + .5)]


def polar_orbit(x, y, z):
    return [(x, y, z), (-x, -y, z + .5), (x + .5, -y, z), (.5 - x, y, z + .5)]


ZT = 0.20
STRUCTURES = {
    "m": ((5.12, 5.17, 5.29, 99.2), monoclinic_orbit(.276, .040, .208),
          monoclinic_orbit(.070, .332, .345) + monoclinic_orbit(.450, .757, .479)),
    "o": ((5.24, 5.01, 5.05, 90.0), polar_orbit(.030, .267, .250),
          polar_orbit(.361, .068, .106) + polar_orbit(.229, .537, .000)),
    "t": ((3.58, 3.58, 5.20, 90.0), [(0, 0, 0), (.5, .5, .5)],
          [(0, .5, ZT), (.5, 0, -ZT), (0, .5, ZT + .5), (.5, 0, .5 - ZT)]),
}


def metric(cell):
    a, b, c, beta = cell
    ac = a * c * np.cos(beta / DEG)
    return np.array([[a * a, 0, ac], [0, b * b, 0], [ac, 0, c * c]])


def structure_factor(name, hkl, q, hf_loss=0.0):
    _, hafnium, oxygen = STRUCTURES[name]
    total = 0
    for charge, atoms, loss in ((72, hafnium, hf_loss), (8, oxygen, 0.0)):
        radius = BOHR / charge ** (1 / 3)
        form = charge / (1 + (q * radius) ** 2) - loss
        total = total + form * np.exp(2j * np.pi * hkl @ np.array(atoms).T).sum(axis=1)
    return total


def powder_lines(name, thermal_b=0.0, hf_loss=0.0, stretch_a=0.0):
    a, b, c, beta = STRUCTURES[name][0]
    g = metric((a * (1 + stretch_a), b, c, beta))
    r = np.arange(-4, 5)
    hkl = np.array(np.meshgrid(r, r, r, indexing="ij")).reshape(3, -1).T
    inv_d = np.sqrt(np.einsum("ni,ij,nj->n", hkl, np.linalg.inv(g), hkl))
    s = WAVELENGTH * inv_d / 2
    keep = (s > np.sin(9 / DEG)) & (s < np.sin(31 / DEG))
    hkl, inv_d, s = hkl[keep], inv_d[keep], s[keep]
    theta = np.arcsin(s)
    lorentz = (1 + np.cos(2 * theta) ** 2) / (s ** 2 * np.cos(theta))
    f2 = np.abs(structure_factor(name, hkl, 2 * np.pi * inv_d, hf_loss)) ** 2
    strength = f2 * lorentz * np.exp(-2 * thermal_b * (s / WAVELENGTH) ** 2)
    strength /= len(STRUCTURES[name][1]) * np.sqrt(np.linalg.det(g))
    _, first, group = np.unique(np.round(s, 7), return_index=True, return_inverse=True)
    summed = np.bincount(group.ravel(), weights=strength)
    visible = summed > 1e-3 * summed.max()
    return s[first][visible], summed[visible]


RAW = {name: powder_lines(name) for name in "mot"}
NORM = RAW["o"][1].max()
LINES = {name: (s, i / NORM) for name, (s, i) in RAW.items()}


def voigt(u, sigma, gamma):
    z = (u + 1j * gamma) / (sigma * np.sqrt(2))
    w = wofz(z)
    dw = -2 * z * w + 2j / np.sqrt(np.pi)
    norm = 1 / (sigma * np.sqrt(2 * np.pi))
    value = w.real * norm
    d_u = dw.real * norm / (sigma * np.sqrt(2))
    d_gamma = -dw.imag * norm / (sigma * np.sqrt(2))
    d_sigma = -(value + (z * dw).real * norm) / sigma
    return value, d_u, d_gamma, d_sigma


def phase_pattern(x, lines, amount, strain, inv_size, zero, sigma):
    s0, strength = lines
    stretch = 1 + strain / 100
    theta = np.arcsin(s0 / stretch)
    dtheta = -s0 / (100 * stretch ** 2 * np.cos(theta))
    gamma = DEG * SCHERRER * WAVELENGTH / 10 * inv_size / (2 * np.cos(theta))
    v, du, dg, ds = voigt(x[:, None] - 2 * DEG * theta - zero, sigma, gamma)
    unit = v @ strength
    d_zero = -amount * (du @ strength)
    d_sigma = amount * (ds @ strength)
    d_strain = amount * (-du @ (strength * 2 * DEG * dtheta)
                         + dg @ (strength * gamma * np.tan(theta) * dtheta))
    d_inv = amount * (dg @ (strength * gamma / inv_size))
    return unit, d_zero, d_sigma, d_strain, d_inv


WIDE = np.linspace(24, 52, 281)
NARROW = np.linspace(27, 32.5, 56)
FULL = np.arange(14)


def model(p, x, lines=LINES, t_inverse_factor=1.0):
    nx = len(x)
    f = np.zeros(nx + len(WIDE))
    jac = np.zeros((len(f), 14))
    for k, name in enumerate("mot"):
        factor = t_inverse_factor if name == "t" else 1.0
        unit, dz, ds, de, di = phase_pattern(
            x, lines[name], p[2 + k], p[5 + k], p[8] * factor, p[0], p[1])
        f[:nx] += p[2 + k] * unit
        jac[:nx, 2 + k] = unit
        jac[:nx, 5 + k] = de
        jac[:nx, 0] += dz
        jac[:nx, 1] += ds
        jac[:nx, 8] += di * factor
    unit, dz, ds, _, _ = phase_pattern(WIDE, LINES["m"], p[11], 0.0, 1 / 500, p[0], p[1])
    f[nx:] = p[11] * unit
    jac[nx:, 0], jac[nx:, 1], jac[nx:, 11] = dz, ds, unit
    for rows, grid, k in ((slice(0, nx), x, 9), (slice(nx, None), WIDE, 12)):
        slope = (grid - 38) / 14
        f[rows] += p[k] + p[k + 1] * slope
        jac[rows, k], jac[rows, k + 1] = 1, slope
    return f, jac


def covariance(a):
    scale = np.linalg.norm(a, axis=0)
    _, sing, vt = np.linalg.svd(a / scale, full_matrices=False)
    return (vt.T / sing ** 2) @ vt / np.outer(scale, scale)


def weighted(p, x):
    f, jac = model(p, x)
    return jac / np.sqrt(f)[:, None]


def fraction_jacobian(p):
    n = p[2:5]
    return (np.eye(3) - (n / n.sum())[:, None]) / n.sum()


def fraction_covariance(p, x, free=FULL, reference=True):
    a = weighted(p, x)
    if not reference:
        a = a[:len(x)]
    c = covariance(a[:, free])
    pos = [int(np.where(free == k)[0][0]) for k in (2, 3, 4)]
    g = fraction_jacobian(p)
    return g @ c[np.ix_(pos, pos)] @ g.T


def deviance(y, f):
    return 2 * np.sum(xlogy(y, np.where(y > 0, y, 1) / f) - y + f)


def refine(y, start, x, free=FULL):
    p = start.copy()
    f, jac = model(p, x)
    dev = deviance(y, f)
    for _ in range(80):
        a = jac[:, free] / np.sqrt(f)[:, None]
        scale = np.linalg.norm(a, axis=0)
        step = np.linalg.lstsq(a / scale, (y - f) / np.sqrt(f), rcond=None)[0] / scale
        if np.sum((a @ step) ** 2) < 1e-8:
            return p, dev
        length = 1.0
        while True:
            q = p.copy()
            q[free] += length * step
            if q[1] > 0.02 and q[8] > 0.005:
                fq, jq = model(q, x)
                if fq.min() > 0:
                    dq = deviance(y, fq)
                    if dq <= dev + 1e-7:
                        break
            length /= 2
            if length < 1e-7:
                raise RuntimeError("refinement found no descent")
        p, f, jac, dev = q, fq, jq, dq
    raise RuntimeError("refinement did not converge")


def fractions(p):
    return p[2:5] / p[2:5].sum()


TOTAL = 3000.0
P8 = np.array([.05, .10, .2 * TOTAL, .5 * TOTAL, .3 * TOTAL, 0, 0, 0,
               1 / 8, 200, -40, 5000, 100, -10], float)


def with_size(size):
    p = P8.copy()
    p[8] = 1 / size
    return p


# Crystal structures: coordination and glide extinctions.
coordination = {}
shifts = np.array(np.meshgrid(*[range(-2, 3)] * 3)).reshape(3, -1).T
for name, (cell, hafnium, oxygen) in STRUCTURES.items():
    delta = (np.array(oxygen)[:, None] + shifts - np.array(hafnium[0])).reshape(-1, 3)
    dist = np.sqrt(np.einsum("ni,ij,nj->n", delta, metric(cell), delta))
    coordination[name] = int(np.sum(dist < 2.6))
    assert dist.min() > 1.9
assert coordination == {"m": 7, "o": 7, "t": 8}
absent = structure_factor("o", np.array([[1, 0, 1], [0, 1, 1]]), np.array([1.7, 1.8]))
assert np.max(np.abs(absent)) < 1e-9

# Voigt profile against direct convolution; Jacobian against finite differences.
sg, gm, u0 = .10, .30, .17
direct = quad(lambda v: np.exp(-v * v / (2 * sg ** 2)) / (sg * np.sqrt(2 * np.pi))
              * gm / np.pi / ((u0 - v) ** 2 + gm ** 2), -1, 1, points=[0], epsabs=1e-11)[0]
assert abs(direct / voigt(u0, sg, gm)[0] - 1) < 1e-7
f8, j8 = model(P8, WIDE)
steps = np.array([1e-5, 1e-5, .1, .1, .1, 1e-3, 1e-3, 1e-3, 1e-5, .1, .1, .1, .1, .1])
for k, h in enumerate(steps):
    shift = np.zeros(14)
    shift[k] = h
    numeric = (model(P8 + shift, WIDE)[0] - model(P8 - shift, WIDE)[0]) / (2 * h)
    assert np.max(np.abs(numeric - j8[:, k])) < 1e-5 * np.max(np.abs(j8[:, k]))

# Error as inverse distance of a column from the span of the other columns.
inflation = {}
for label, grid in (("narrow", NARROW), ("wide", WIDE)):
    a = weighted(P8, grid)
    others = np.delete(a, 4, axis=1)
    others = others / np.linalg.norm(others, axis=0)
    rest = a[:, 4] - others @ np.linalg.lstsq(others, a[:, 4], rcond=None)[0]
    assert abs(covariance(a)[4, 4] * (rest @ rest) - 1) < 1e-5
    inflation[label] = np.linalg.norm(a[:, 4]) / np.linalg.norm(rest)

# Sequential calibration with its full covariance against joint refinement.
a = weighted(P8, WIDE)
film, ref = a[:len(WIDE), :11], a[len(WIDE):][:, [0, 1, 11, 12, 13]]
information = film.T @ film
information[:2, :2] += np.linalg.inv(covariance(ref)[:2, :2])
scale = np.sqrt(np.diag(information))
sequential = np.linalg.inv(information / np.outer(scale, scale)) / np.outer(scale, scale)
assert np.allclose(np.diag(sequential), np.diag(covariance(a))[:11], rtol=1e-5)


# Three overlap laws for Gaussian peaks, from explicit Jacobian columns.
def peak_errors(delta, a1=3.0, a2=1.0):
    x = np.linspace(-12, 12, 4801)
    g1, g2 = [np.exp(-(x - c) ** 2 / 2) / np.sqrt(2 * np.pi)
              for c in (-delta / 2, delta / 2)]
    d1, d2 = a1 * (x + delta / 2) * g1, a2 * (x - delta / 2) * g2
    result = []
    for nuisance in ([g2], [g2, d1 + d2], [g2, d1, d2]):
        r = np.linalg.qr(np.array(nuisance + [g1]).T, mode="r")
        result.append(1 / (abs(r[-1, -1]) * np.sqrt(x[1] - x[0])))
    return np.array(result)


small, large = peak_errors(.05), peak_errors(.10)
powers = np.log(small / large) / np.log(2)
for k, coefficient in enumerate((1, .25, 1 / 12), 1):
    law = 1 / (coefficient * .05 ** k
               * np.sqrt(math.factorial(k) * .5 ** k / (2 * np.sqrt(np.pi))))
    assert abs(small[k - 1] / law - 1) < .01

# Fraction uncertainty in different windows and with different knowledge.
cn, cw = fraction_covariance(P8, NARROW), fraction_covariance(P8, WIDE)
en, ew = np.sqrt(np.diag(cn)), np.sqrt(np.diag(cw))
soft = np.linalg.eigh(cn)[1][:, -1]
soft *= np.sign(soft[2])
assert abs(soft @ np.array([0, -1, 1]) / np.sqrt(2)) > .9
assert en[2] > fractions(P8)[2] and en[2] > 3 * en[0] and ew[2] < .5 * en[2]
choices = {
    "film alone": (np.arange(11), False),
    "joint with reference": (FULL, True),
    "instrument known": (np.arange(2, 14), True),
    "joint, lattices known": (np.array([0, 1, 2, 3, 4, 8, 9, 10, 11, 12, 13]), True),
}
knowledge = {label: np.sqrt(fraction_covariance(P8, WIDE, free, reference)[2, 2])
             for label, (free, reference) in choices.items()}
known_narrow = np.sqrt(fraction_covariance(P8, NARROW, np.arange(2, 14))[2, 2])
assert known_narrow > fractions(P8)[2]
size_errors = {d: np.sqrt(fraction_covariance(with_size(d), WIDE)[2, 2])
               for d in (5, 8, 12, 20)}
assert size_errors[5] > 1.5 * size_errors[20]

# Remove t and refit all remaining parameters to the expected counts.
without_t = np.delete(FULL, [4, 7])
penalty = {}
for label, grid in (("narrow", NARROW), ("wide", WIDE)):
    start = P8.copy()
    start[3] += start[4]
    start[4] = 0
    penalty[label] = refine(model(P8, grid)[0], start, grid, without_t)[1]
assert penalty["narrow"] < 1 and penalty["wide"] > 5 * penalty["narrow"]

# Refinement from a displaced start and repeated noisy refinements at 20 nm.
rng = np.random.default_rng(7)
P20 = with_size(20)
mean20 = model(P20, WIDE)[0]
c20 = fraction_covariance(P20, WIDE)
e20 = np.sqrt(np.diag(c20))
displaced = np.array([0, .13, 1000, 1000, 1000, .1, .1, .1, 1 / 12,
                      150, 0, 4000, 80, 0], float)
fit20, dev20 = refine(rng.poisson(mean20), displaced, WIDE)
assert np.all(np.abs(fractions(fit20) - fractions(P20)) < 4 * e20)
sample = np.array([fractions(refine(rng.poisson(mean20), P20, WIDE)[0])
                   for _ in range(150)])
sample_error = sample.std(axis=0, ddof=1)
assert np.all(np.abs(sample_error / e20 - 1) < .25)
corr20 = c20[1, 2] / (e20[1] * e20[2])
sample_corr = np.corrcoef(sample.T)[1, 2]
assert abs(sample_corr - corr20) < .15

# First-order fraction biases caused by effects absent from the fitted model.
c8 = covariance(weighted(P8, WIDE))


def altered(**changes):
    return {name: (s, i / NORM) for name, (s, i) in
            ((name, powder_lines(name, **changes)) for name in "mot")}


texture = dict(LINES)
s_o, i_o = LINES["o"]
is_002 = np.abs(s_o - WAVELENGTH / STRUCTURES["o"][0][2]) < 1e-5
assert is_002.sum() == 1
texture["o"] = (s_o, i_o * np.where(is_002, 1.3, 1))
strained = dict(LINES)
s_a, i_a = powder_lines("o", stretch_a=.003)
strained["o"] = (s_a, i_a / NORM)
disturbed = {
    "o(002) line 30% stronger": model(P8, WIDE, texture)[0],
    "thermal B = 0.5 angstrom^2": model(P8, WIDE, altered(thermal_b=.5))[0],
    "t crystallites 20% smaller": model(P8, WIDE, LINES, 1.25)[0],
    "o a-axis 0.3% longer": model(P8, WIDE, strained)[0],
    "Hf scattering 5 electrons less": model(P8, WIDE, altered(hf_loss=5))[0],
}
bias = {}
for label, y in disturbed.items():
    # The reference pattern is unaltered; only the film is misdescribed.
    bias[label] = fraction_jacobian(P8) @ (c8 @ (j8.T @ ((y - f8) / f8)))[2:5]
label = "o(002) line 30% stronger"
refit = refine(f8 + .05 * (disturbed[label] - f8), P8, WIDE)[0]
change = fractions(refit) - fractions(P8)
assert np.linalg.norm(change - .05 * bias[label]) < .1 * np.linalg.norm(.05 * bias[label])

print(f"wavelength = {WAVELENGTH:.4f} angstrom; Scherrer factor = {SCHERRER:.1f}")
for name in "mot":
    a, b, c, beta = STRUCTURES[name][0]
    s, i = LINES[name]
    print(f"{name}: a,b,c = {a:.2f},{b:.2f},{c:.2f} angstrom; beta = {beta:.1f} deg; "
          f"Hf coordination = {coordination[name]}")
    print(f"{name}: strongest line 2theta = {2 * DEG * np.arcsin(s[i.argmax()]):.3f} deg; "
          f"relative strength = {i.max():.3f}")
st = LINES["o"][0][LINES["o"][1].argmax()]
width = DEG * SCHERRER * WAVELENGTH / 10 / 8 / np.sqrt(1 - st ** 2)
print(f"8 nm size FWHM at main o line = {width:.3f} deg")
print(f"zero shift = {P8[0]:.3f} deg; instrumental Gaussian sigma = {P8[1]:.3f} deg")
print("true fractions m,o,t =", np.round(fractions(P8), 3))
print(f"total amount = {TOTAL:.0f} count deg; film maximum = {f8[:281].max():.0f} counts")
print(f"narrow window = {NARROW[0]:.1f} to {NARROW[-1]:.1f} deg; "
      f"wide = {WIDE[0]:.1f} to {WIDE[-1]:.1f} deg; step = {WIDE[1] - WIDE[0]:.2f} deg")
for label, err in (("narrow", en), ("wide", ew)):
    print(f"8 nm {label}: standard errors m,o,t = {err[0]:.4f}, {err[1]:.4f}, {err[2]:.4f}")
    print(f"8 nm {label}: t error inflation = {inflation[label]:.1f}; "
          f"t resolved = {bool(2 * err[2] < fractions(P8)[2])}")
    print(f"8 nm {label}: counting-time factor for t error 0.05 = {(err[2] / .05) ** 2:.3g}")
    print(f"8 nm {label}: deviance rise without t = {penalty[label]:.4g}")
print("narrow soft direction m,o,t =", np.round(soft, 3))
print(f"narrow, instrument known: t standard error = {known_narrow:.4f}")
for label, err in knowledge.items():
    print(f"8 nm wide, {label}: t standard error = {err:.4f}")
for size, err in size_errors.items():
    print(f"wide joint, crystallite size {size} nm: t standard error = {err:.4f}")
print("overlap error powers (known, common shift, both free) =", np.round(powers, 3))
print("20 nm refined fractions m,o,t =", np.round(fractions(fit20), 4))
print(f"20 nm refined zero = {fit20[0]:.4f} deg; sigma = {fit20[1]:.4f} deg; "
      f"size = {1 / fit20[8]:.2f} nm")
print(f"20 nm deviance = {dev20:.1f}; data minus parameters = {len(mean20) - 14}")
print("20 nm predicted errors m,o,t =", np.round(e20, 4))
print("20 nm sampled errors m,o,t =", np.round(sample_error, 4), "from", len(sample), "fits")
print(f"20 nm o-t correlation: predicted = {corr20:.3f}; sampled = {sample_corr:.3f}")
for label, value in bias.items():
    print(f"first-order bias, {label}: m,o,t = "
          f"{value[0]:+.4f}, {value[1]:+.4f}, {value[2]:+.4f}")
print("tests ok")
```

Printed output:

```
wavelength = 1.5406 angstrom; Scherrer factor = 0.9
m: a,b,c = 5.12,5.17,5.29 angstrom; beta = 99.2 deg; Hf coordination = 7
m: strongest line 2theta = 28.357 deg; relative strength = 0.486
o: a,b,c = 5.24,5.01,5.05 angstrom; beta = 90.0 deg; Hf coordination = 7
o: strongest line 2theta = 30.349 deg; relative strength = 1.000
t: a,b,c = 3.58,3.58,5.20 angstrom; beta = 90.0 deg; Hf coordination = 8
t: strongest line 2theta = 30.286 deg; relative strength = 1.080
8 nm size FWHM at main o line = 1.029 deg
zero shift = 0.050 deg; instrumental Gaussian sigma = 0.100 deg
true fractions m,o,t = [0.2 0.5 0.3]
total amount = 3000 count deg; film maximum = 1734 counts
narrow window = 27.0 to 32.5 deg; wide = 24.0 to 52.0 deg; step = 0.10 deg
8 nm narrow: standard errors m,o,t = 0.1284, 9.9063, 9.7784
8 nm narrow: t error inflation = 1532.3; t resolved = False
8 nm narrow: counting-time factor for t error 0.05 = 3.82e+04
8 nm narrow: deviance rise without t = 0.002757
8 nm wide: standard errors m,o,t = 0.0078, 0.0315, 0.0323
8 nm wide: t error inflation = 6.5; t resolved = True
8 nm wide: counting-time factor for t error 0.05 = 0.418
8 nm wide: deviance rise without t = 96.35
narrow soft direction m,o,t = [ 0.009 -0.712  0.702]
narrow, instrument known: t standard error = 9.7784
8 nm wide, film alone: t standard error = 0.0330
8 nm wide, joint with reference: t standard error = 0.0323
8 nm wide, instrument known: t standard error = 0.0323
8 nm wide, joint, lattices known: t standard error = 0.0279
wide joint, crystallite size 5 nm: t standard error = 0.0573
wide joint, crystallite size 8 nm: t standard error = 0.0323
wide joint, crystallite size 12 nm: t standard error = 0.0212
wide joint, crystallite size 20 nm: t standard error = 0.0137
overlap error powers (known, common shift, both free) = [0.999 2.002 3.001]
20 nm refined fractions m,o,t = [0.1984 0.4976 0.304 ]
20 nm refined zero = 0.0503 deg; sigma = 0.1007 deg; size = 19.67 nm
20 nm deviance = 633.9; data minus parameters = 548
20 nm predicted errors m,o,t = [0.0042 0.0136 0.0137]
20 nm sampled errors m,o,t = [0.0039 0.0129 0.0132] from 150 fits
20 nm o-t correlation: predicted = -0.952; sampled = -0.954
first-order bias, o(002) line 30% stronger: m,o,t = +0.0034, +0.0263, -0.0297
first-order bias, thermal B = 0.5 angstrom^2: m,o,t = -0.0019, +0.0336, -0.0317
first-order bias, t crystallites 20% smaller: m,o,t = +0.0146, +0.0384, -0.0530
first-order bias, o a-axis 0.3% longer: m,o,t = -0.0019, +0.0562, -0.0543
first-order bias, Hf scattering 5 electrons less: m,o,t = -0.0015, -0.0093, +0.0108
tests ok
```
